# Clearing a partly crystallised film and the loss beneath it

## Problem

A hafnium oxide film of thickness $h=12.0$ nm lies on silicon nitride and is to be removed in dilute hydrofluoric acid. An anneal has partly crystallised it. Crystalline columns with vertical walls run through the full thickness and cover a fraction $f_c=0.30$ of the area. Amorphous oxide fills the remaining fraction $f_a=0.70$. The etch rates are

- amorphous oxide: $r_a=3.00$ nm/min,
- crystalline oxide: $r_c=0.60$ nm/min,
- underlying nitride: $r_u=0.10$ nm/min.

The columns are round, separate from one another, and have radius $R=15.0$ nm.

(a) When is the last of the film gone?

(b) If the etch is stopped at that moment, how deep is the deepest pit in the nitride?

(c) How do the answers change if the column radius is 5.0 nm, with thickness and rates held fixed?

(d) Across a wafer the thickness varies by ±5% and each rate by ±10%, independently from site to site. One stop time must serve the whole wafer. What are the worst-case clearing time and loss?

Each material is taken to etch isotropically: an exposed surface recedes along its normal at a constant rate, whatever its orientation. Fresh etchant is taken to reach every exposed surface without delay.

## A tempting solution

The area fractions are given, so it seems natural to use them to form a mean rate,

$$
\bar r=f_a r_a+f_c r_c=0.70\times3.00+0.30\times0.60=2.28\ \text{nm/min},
$$

and to divide the thickness by it:

$$
\bar t=\frac{h}{\bar r}=\frac{12.0}{2.28}=5.26\ \text{min}.
$$

On this view the film behaves as one uniform material. It disappears everywhere at once, and an etch stopped at 5.26 min costs the nitride nothing.

## Where it fails

The mean rate is a correct description of the start of the etch. While both phases still cover the nitride, and if attack on the column walls is ignored, the area-averaged thickness is

$$
\bar h(t)=f_a(h-r_at)+f_c(h-r_ct)=h-\bar r t ,
$$

where $f_a+f_c=1$ has been used. The first bracket reaches zero at

$$
t_a=\frac{h}{r_a}=\frac{12.0}{3.00}=4.00\ \text{min}.
$$

After that there is no amorphous oxide left to remove, and its thickness stays at zero. The tempting solution lets the bracket go negative. At $t=\bar t$ the sum vanishes because a negative amorphous thickness cancels a positive crystalline one. Film that is still present in one place has been balanced against film that never existed in another.

What stands on the wafer at 5.26 min is a set of crystalline stumps. On the axis of a column the surface has moved down from the top by $r_c\bar t$, so the height left is

$$
h-r_c\bar t=12.0-0.60\times5.26=8.84\ \text{nm}.
$$

Attack from the side cannot have reached the axis by then, since crossing 15.0 nm of crystal at 0.60 nm/min takes at least 25 min. Nearly three quarters of the original height therefore remains at the column centres at the supposed moment of clearing.

Clearing is decided by the last point to dissolve, and the loss by the first point to open. Both are extremes, and an average determines neither.

## Right solution: arrival times

If the etch acted from above alone, a column would clear at $h/r_c$. But once the amorphous oxide recedes, the column walls are exposed and dissolve too. A method is needed that treats both directions of attack together.

Let $t(P)$ be the time at which the etch front reaches a point $P$. In an isotropic etch, each point that has been reached dissolves its surroundings at the local rate $r$. A front following a given path needs the time $\int ds/r$, where $s$ is length along the path. The point $P$ is reached by whichever path is quickest, so

$$
t(P)=\min_{\text{paths}}\int\frac{ds}{r},
$$

where the paths start anywhere on the original film surface. This is the same rule as Fermat's principle for light, with $1/r$ as the slowness.

The rates here satisfy $r_u<r_c<r_a$. This ordering removes one complication. Suppose a path to a point of the film dips into the nitride. Replace the dipping part by its vertical projection onto the interface, run just inside the film. The projected part is no longer than the original, and it runs through faster material. A detour through the nitride therefore never helps, and the film can be considered by itself.

### The two routes to the base of a column

Take a point at the base of a column, at distance $\rho$ from the nearest amorphous oxide. Paths to it are of two kinds.

**Top route.** The path stays in the crystal throughout. Its length is at least $h$, so it takes at least $h/r_c$. The straight vertical path attains this value.

**Side route.** The path touches amorphous oxide and leaves it for the last time at depth $z$. Reaching depth $z$ takes at least $z/r_a$, because no part of the film etches faster than $r_a$. The rest lies in the crystal and spans a horizontal distance of at least $\rho$ and a vertical distance $h-z$. The total time is therefore at least

$$
F(z)=\frac{z}{r_a}+\frac{\sqrt{\rho^2+(h-z)^2}}{r_c}.
$$

This value is attained too: go straight down through the amorphous oxide along the nearest wall, then in a straight line through the crystal. That line stays in crystal because no amorphous oxide lies closer than $\rho$.

It remains to choose the best depth $z$. Differentiating,

$$
F'(z)=\frac1{r_a}-\frac{h-z}{r_c\sqrt{\rho^2+(h-z)^2}} .
$$

Let $\theta$ be the angle of the crystal segment below the horizontal, so that $\sin\theta=(h-z)/\sqrt{\rho^2+(h-z)^2}$. Then $F'=0$ requires

$$
\sin\theta=\frac{r_c}{r_a}.
$$

This is a minimum because $F$ is convex: it is the sum of a linear function and a convex square root. With this angle, $h-z=\rho\tan\theta$ and the crystal segment has length $\rho/\cos\theta$. Substituting both,

$$
F_{\min}=\frac{h-\rho\tan\theta}{r_a}+\frac{\rho}{r_c\cos\theta}
=\frac h{r_a}+\frac{\rho}{r_c\cos\theta}\left(1-\frac{r_c}{r_a}\sin\theta\right).
$$

Since $r_c/r_a=\sin\theta$, the bracket is $1-\sin^2\theta=\cos^2\theta$, and

$$
F_{\min}=\frac h{r_a}+\frac{\rho\cos\theta}{r_c}=\frac{h}{r_a}+q\rho,
\qquad
q=\sqrt{\frac1{r_c^2}-\frac1{r_a^2}} .
$$

The quantity $q$ is the time per unit distance with which the base of the column opens inwards from its wall. For the given rates $q=1.633$ min/nm. It is slightly less than $1/r_c$, because the wall is attacked along its whole height and the front arrives at the base on a slant.

The point on the axis has the largest distance, $\rho=R$. Points higher in the film have a smaller $h$ in both routes and clear no later. The clearing time is therefore

$$
\boxed{T=\min\left[\frac h{r_c},\ \frac h{r_a}+qR\right]}
$$

One case must still be checked. If $\rho\tan\theta>h$, the stationary depth $z$ would lie above the film surface. Then $F$ increases throughout $0\le z\le h$, its least value is $F(0)=\sqrt{\rho^2+h^2}/r_c$, and the top route is quicker. The boxed formula must select the top route in this case, and the next result shows that it does.

### When a column counts as wide

The two routes take equal times at a radius $R^*$ given by $qR^*=h(1/r_c-1/r_a)$. Factorising the difference of squares in $q$,

$$
R^*=\frac{h\left(\frac1{r_c}-\frac1{r_a}\right)}{\sqrt{\left(\frac1{r_c}-\frac1{r_a}\right)\left(\frac1{r_c}+\frac1{r_a}\right)}}
=h\sqrt{\frac{r_a-r_c}{r_a+r_c}} .
$$

Since $\tan\theta=r_c/\sqrt{r_a^2-r_c^2}$, one finds $R^*\tan\theta=h\,r_c/(r_a+r_c)<h$. Any radius with $R\tan\theta>h$ thus exceeds $R^*$, and the formula selects the top route as required.

The square root is less than one, so $R^*<h$ for any pair of rates. Within this model, a column whose radius is at least the film thickness clears from the top, however fast the amorphous oxide is.

## Answers (a) and (b)

Here

$$
R^*=12.0\sqrt{\frac{3.00-0.60}{3.00+0.60}}=9.80\ \text{nm},
$$

and the columns, at 15.0 nm, are wide. The side route would take 28.49 min. The top route gives

$$
T=\frac{12.0}{0.60}=20.0\ \text{min}=1200\ \text{s},
$$

almost four times the false value.

For the loss, consider a point at depth $d$ in the nitride. Any path to it must cross the full film thickness, which takes at least $h/r_a$, and then the depth $d$, which takes at least $d/r_u$. The vertical path through amorphous oxide attains both bounds, however narrow the amorphous region is. The deepest point reached at time $T$ therefore satisfies $T=h/r_a+d/r_u$, and the deepest loss is

$$
\boxed{L=r_u\left(T-\frac h{r_a}\right)}
$$

The nitride under amorphous oxide is exposed for $20.0-4.0=16.0$ min, so

$$
L=0.10\times16.0=1.60\ \text{nm}=16.0\ \text{Å}.
$$

For wide columns, inserting $T=h/r_c$ gives

$$
L=h\left(\frac{r_u}{r_c}-\frac{r_u}{r_a}\right).
$$

The loss vanishes when the two phases etch alike. The next two statements hold for $R\ge h$, as here, since such a column stays wide whatever the rates; a column with $R<h$ can turn narrow as $R^*$ grows. Making the amorphous phase faster raises the loss, but only towards the limit $hr_u/r_c$. The slow phase matters more: as $r_c$ falls the loss grows linearly with $1/r_c$, until $r_c$ drops to $r_u$ and the assumed ordering fails. An overetch of duration $\Delta$ adds $r_u\Delta$.

A numerical solution of the front equation $|\nabla t|=1/r$ confirms these results independently. It treats one column with its amorphous surround and the nitride below, on a grid of spacing 0.10 nm. It gives 19.92 min and 1.59 nm. The small deficit in time has a simple origin: the last film cell has its centre 0.05 nm above the interface, and the crystal etches that distance in 0.08 min.

## What the area fractions do

Neither boxed formula contains $f_a$ or $f_c$. With the column radius kept at 15.0 nm and the crystalline fraction doubled to 0.60, the grid solution again gives 19.92 min and 1.59 nm. It is enough that both phases are present.

This holds at fixed column size. If instead the number $n$ of columns per unit area is fixed, then $f_c=n\pi R^2$ for separate round columns, and a larger fraction means a larger radius. The clearing time then rises with $f_c$ until $R$ reaches $R^*$, and stays constant beyond. If columns touch, $R$ must be read as the largest distance from any crystalline point to the nearest amorphous oxide, provided the boundaries between crystals etch no faster than the crystals.

The fractions do set the averages. One is the area still covered at a given time. After $t_a$ the base of each column has opened inwards by $(t-t_a)/q$, so until the column clears from the top the covered fraction is

$$
f_c\left(1-\frac{t-t_a}{qR}\right)^2,
$$

as long as the bracket is positive. At the false clearing time this is

$$
0.30\left(1-\frac{5.26-4.00}{1.633\times15.0}\right)^2=0.270 ,
$$

and the grid solution gives 0.272. About 27% of the wafer is still covered when the mean rate declares it clean.

Another average is the mean nitride loss. Counting the amorphous areas alone gives $f_aL=0.70\times1.60=1.12$ nm. The grid solution, at 0.10 nm spacing and stopped at 19.92 min, gives 1.36 nm; the converged value at 20.0 min is about 1.37 nm. The difference is nitride lost within the column footprints, whose outer parts open before $T$; the numerical output calls this undercut. By the time of clearing the opening has advanced $16.0/1.633=9.80$ nm from the wall, which is $R^*$ again, as the definition of $R^*$ requires. The mean is smaller than the deepest loss, so a measurement that averages over many columns understates the pits.

## Answer (c): narrow columns

A radius of 5.0 nm lies below $R^*=9.80$ nm, so the side route decides:

$$
T=4.00+1.633\times5.0=12.16\ \text{min},
$$

$$
L=0.10\times(12.16-4.00)=0.816\ \text{nm}.
$$

The grid solution gives 12.15 min and 0.82 nm. With thickness and rates unchanged, reducing the radius from 15.0 to 5.0 nm about halves the deepest loss. The purely vertical estimate of 20.0 min would be safe for clearing here, but it would expose the nitride for longer than necessary.

Crystals that do not span the film never take longer to clear than wide full columns. If the crystal has height $c<h$ on some vertical line, the straight path down that line takes $c/r_c+(h-c)/r_a$, which is less than $h/r_c$. Side attack can only shorten this further.

## Answer (d): the whole wafer

Every site must clear before the etch is stopped. The radius of 15.0 nm exceeds even the largest thickness, 12.6 nm, so the columns are wide at every site. The slowest possible site combines the thickest film with the slowest crystal:

$$
T_w=\frac{h_{\max}}{r_{c,\min}}=\frac{1.05\times12.0}{0.90\times0.60}=23.33\ \text{min}.
$$

The deepest loss occurs at a different site, where the film is thinnest and the amorphous oxide and nitride etch fastest:

$$
L_w=r_{u,\max}\left(T_w-\frac{h_{\min}}{r_{a,\max}}\right)
=0.11\left(23.33-\frac{11.4}{3.30}\right)=2.19\ \text{nm}.
$$

This is 37% more than the nominal 1.60 nm. As a test, 300,000 sites were drawn at random, uniformly and independently within the stated ranges. With $h/r_c$ as the clearing time of each site, the longest was 23.33 min in one draw (23.32 to 23.33 min in others) and the deepest loss 2.18 nm, close below the corner values. If the variations are correlated, these corner values remain upper bounds but need not be reached. For instance, if the crystal always etches faster where the film is thicker, no site combines the thickest film with the slowest crystal.

## The model beside a real etch

The rates used here are round values chosen for illustration, not measurements. Real rates depend strongly on deposition, anneal, acid concentration and temperature, and have to be measured on the film in question. Well-crystallised hafnium oxide can etch far more slowly than 0.60 nm/min in dilute acid, and the clearing time of wide columns then grows as $1/r_c$, as long as $r_c$ stays above $r_u$. The assumption of a single crystalline rate may also fail, since different crystal faces can dissolve differently. If some of the 15.0 nm columns have their slowest face on top, etching 20% below the nominal rate, while no face exceeds the nominal rate, the time is at most 25.0 min and the loss at most 2.10 nm, with the other inputs nominal. The bound is reached only if faces tilted slightly from the top are slow as well, because faster tilted faces spread inwards from the rim of the column. If the rate rises linearly with tilt and returns to nominal at 15°, the time is 25.0 min; if it returns at 5°, the time is about 22.1 min and the loss about 1.8 nm.

An error in the bath temperature changes every rate. Assume a rough activation energy of 0.5 eV, common to all three materials, and a bath at 298 K. A bath 1 K too warm speeds all rates by a factor 1.067. An etch still stopped at 20.0 min then removes 1.73 nm of nitride. A bath 1 K too cold leaves 0.76 nm of oxide at the column centres.

The supply of acid through the liquid is not a limitation in this example. Take an oxide density of 9.7 g/cm³, a molar mass of 210.5 g/mol and six HF molecules consumed per HfO$_2$ unit. Take also 0.5 mol/L of HF diffusing at $1.5\times10^{-9}$ m²/s across a 100 µm layer. Even a film dissolving everywhere at the amorphous rate then uses about 0.2% of the largest diffusive supply. This estimate concerns the liquid above the film, not transport inside very narrow openings.

The ordering $r_u<r_c$ also needs checking for each pair of materials. If the underlying layer etches faster than the crystal, as silicon dioxide may in hydrofluoric acid, and as the nitride itself may beneath well-crystallised hafnium oxide, the projection argument fails. With $r_c=0.05$ nm/min and the other inputs nominal, for example, the base of a 15.0 nm column is reached through the nitride at $4+15.0/0.10=154$ min, well before $h/r_c=240$ min. The front can then run beneath a column and free it before it has dissolved. The boxed clearing time is no longer assured, and detached crystals may settle elsewhere on the wafer.

## Values computed for the example and the checks

```
Film thickness: 12.0 nm
Amorphous rate: 3.00 nm/min
Crystalline rate: 0.60 nm/min
Underlayer rate: 0.10 nm/min
Crystalline, amorphous fractions: 0.30, 0.70
Wide, narrow column radii: 15.0, 5.0 nm
Amorphous opening time: 4.00 min
Side-route slowness q: 1.6330 min/nm
Critical radius: 9.80 nm
Wide-column clearing: 20.00 min = 1200 s
Wide-column exposure: 16.00 min
Wide-column deepest loss: 1.600 nm = 16.00 angstrom
Wide-column side-route time: 28.49 min
Narrow-column clearing: 12.16 min
Narrow-column deepest loss: 0.816 nm
Grid spacing: 0.10 nm
Grid wide clearing: 19.92 min
Grid wide deepest loss: 1.59 nm
Grid narrow clearing: 12.15 min
Grid narrow deepest loss: 0.82 nm
Other crystalline fraction: 0.60
Grid clearing, other fraction: 19.92 min
Grid deepest loss, other fraction: 1.59 nm
Area-averaged rate: 2.28 nm/min
False clearing time: 5.26 min
Residue height then: 8.84 nm
Residue base fraction then: 0.270
Grid residue height, fraction: 8.8 nm, 0.272
Mean loss without undercut: 1.12 nm
Grid mean loss with undercut: 1.36 nm
Thickness, rate variations: +/-5%, +/-10%
Wafer worst-case clearing: 23.33 min
Wafer worst-case loss: 2.19 nm
Random-site clearing, loss: 23.33 min, 2.18 nm
Slow orientation, rate reduction: 20%
Slow orientation clearing, loss: 25.0 min, 2.10 nm
Rough activation energy: 0.5 eV
Bath temperature, error: 298.15 K, +/-1.0 K
Rate factor, warm bath: 1.067
Loss at nominal time, warm bath: 1.73 nm
Film left at nominal time, cold bath: 0.76 nm
Rough oxide density: 9.7 g/cm3
Oxide molar mass: 210.5 g/mol
HF concentration: 0.5 mol/L
HF diffusivity: 1.5e-09 m2/s
Liquid diffusion layer: 100 um
HF consumed per HfO2 unit: 6
HF use / maximum supply: 1.8e-03 (no unit)
```
